# Curvature and the electric field in a cylindrical memory-cell dielectric: a numerical check

```python
"""Field in a charge-free dielectric between concentric cylinders.

Result under test: E(r) = V / (r ln(b/a)), larger at r = a than the
planar field V/(b-a) for the same voltage and thickness.
V: voltage across the dielectric; a, b: inner and outer radii;
E: field magnitude, equal to d(potential)/dr with the outer side positive.
Lengths are in nm, potentials in V, internal fields in V/nm.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded
from scipy.optimize import brentq

V, a, b = 15.0, 10.0, 25.0
d = b - a
TO_MV_CM = (1 / constants.nano) / (constants.mega / constants.centi)


def field_formula(r, inner=a, outer=b):
    return V / (r * np.log(outer / inner))


# Two-dimensional solution from line charges placed outside the dielectric.
# Only the electrode potentials determine the charge strengths.
n_charges = 32
angles = 2 * np.pi * np.arange(n_charges) / n_charges
circle = np.column_stack([np.cos(angles), np.sin(angles)])
sources = np.vstack([0.5 * a * circle, 2.0 * b * circle])
electrode_points = np.vstack([a * circle, b * circle])
separation = electrode_points[:, None, :] - sources[None, :, :]
coulomb_matrix = -np.log(np.linalg.norm(separation, axis=2))
electrode_potential = np.r_[np.zeros(n_charges), V * np.ones(n_charges)]
strengths = np.linalg.solve(coulomb_matrix, electrode_potential)


def potential_2d(r, angle):
    point = r * np.array([np.cos(angle), np.sin(angle)])
    return -strengths @ np.log(np.linalg.norm(point - sources, axis=1))


def gradient_2d(r, angle):
    """Radial and tangential components of the potential gradient."""
    radial = np.array([np.cos(angle), np.sin(angle)])
    tangential = np.array([-np.sin(angle), np.cos(angle)])
    delta = r * radial - sources
    gradient = -(strengths / np.sum(delta**2, axis=1)) @ delta
    return gradient @ radial, gradient @ tangential


# Electrode potentials hold between the points used to impose them, and
# the field follows the formula at all tested radii and angles.
for angle in (0.07, 1.3, 2.9, 4.4):
    assert abs(potential_2d(a, angle)) < 1e-5
    assert abs(potential_2d(b, angle) - V) < 1e-5
    for r in (a, 13.0, 18.0, b):
        slope, sideways = gradient_2d(r, angle)
        assert abs(slope / field_formula(r) - 1) < 1e-5
        assert abs(sideways) < 1e-5

test_angle = 0.07
inner_2d = gradient_2d(a, test_angle)[0]
outer_2d = gradient_2d(b, test_angle)[0]


# Finite-volume solution of d/dx [area(x) eps(x) d(potential)/dx] = 0.
def surface_field(start, thickness, area, eps, cells=3000):
    """Field at the starting electrode, from the numerical potential."""
    h = thickness / cells
    middle = start + h * (np.arange(cells) + 0.5)
    link = area(middle) * eps(middle)
    bands = np.zeros((3, cells - 1))
    bands[0, 1:] = -link[1:-1]
    bands[1] = link[:-1] + link[1:]
    bands[2, :-1] = -link[1:-1]
    rhs = np.zeros(cells - 1)
    rhs[-1] = link[-1] * V
    phi = np.r_[0.0, solve_banded((1, 1), bands, rhs), V]
    return (-3 * phi[0] + 4 * phi[1] - phi[2]) / (2 * h)


def flat_area(x):
    return np.ones_like(x)


def round_area(x):
    return x


def uniform(value):
    return lambda x: value * np.ones_like(x)


planar = V / d
planar_numeric = surface_field(0.0, d, flat_area, uniform(4.0))
assert abs(planar_numeric / planar - 1) < 1e-6

# The value of a uniform permittivity does not affect the field.
for value in (1.0, 4.0, 20.0):
    numeric = surface_field(a, d, round_area, uniform(value))
    assert abs(numeric / field_formula(a) - 1) < 1e-5

# The mean over thickness of the cylindrical field is the planar field.
nodes, weights = np.polynomial.legendre.leggauss(30)
radii = a + d * (nodes + 1) / 2
mean_field = 0.5 * sum(w * gradient_2d(r, test_angle)[0]
                       for r, w in zip(radii, weights))
assert abs(mean_field / planar_numeric - 1) < 1e-5

# Radii where half the voltage has dropped and where both fields agree.
half_radius = brentq(lambda r: potential_2d(r, test_angle) - V / 2, a, b)
crossing = brentq(lambda r: gradient_2d(r, test_angle)[0] - planar_numeric,
                  a, b)
assert abs(half_radius - np.sqrt(a * b)) < 1e-4
assert abs(crossing - d / np.log(b / a)) < 1e-3

# Approach to the planar limit at fixed thickness and voltage.
table = []
for radius in (5.0, 10.0, 20.0, 50.0, 200.0, 1000.0):
    numeric = surface_field(radius, d, round_area, uniform(4.0))
    x = d / radius
    enhancement = x / np.log1p(x)
    assert abs(numeric / planar_numeric / enhancement - 1) < 1e-5
    table.append((radius, numeric * TO_MV_CM, numeric / planar_numeric))
ratios = [row[2] for row in table]
assert all(left > right > 1 for left, right in zip(ratios, ratios[1:]))
assert ratios[-1] - 1 < 0.01

# Three concentric layers of unlike permittivity.
edges = np.array([10.0, 15.0, 20.0, 25.0])
layer_eps = np.array([4.0, 7.0, 4.0])


def layered(x):
    return layer_eps[np.searchsorted(edges, x) - 1]


log_sum = np.sum(np.log(edges[1:] / edges[:-1]) / layer_eps)
layered_formula = V / (layer_eps[0] * a * log_sum)
layered_numeric = surface_field(a, d, round_area, layered)
assert abs(layered_numeric / layered_formula - 1) < 1e-5
assert abs(layered_numeric / field_formula(a) - 1) > 0.05

# The rounded values claimed for the two geometries.
assert round(inner_2d * TO_MV_CM) == 16
assert round(planar_numeric * TO_MV_CM) == 10

atomic_field = constants.physical_constants["atomic unit of electric field"][0]
inner_atomic = field_formula(a) / constants.nano / atomic_field

print(f"voltage across dielectric: {V:.1f} V")
print(f"inner radius: {a:.1f} nm")
print(f"outer radius: {b:.1f} nm")
print(f"thickness: {d:.1f} nm")
print(f"conversion: 1 V/nm = {TO_MV_CM:.1f} MV/cm")
print(f"ln(b/a): {np.log(b / a):.5f} (dimensionless)")
print(f"a ln(b/a): {a * np.log(b / a):.4f} nm")
print(f"inner field, formula: {field_formula(a) * TO_MV_CM:.3f} MV/cm")
print(f"inner field, line charges: {inner_2d * TO_MV_CM:.3f} MV/cm")
print(f"inner field, atomic units: {inner_atomic:.6f} E_h/(e a_0)")
print(f"outer field, formula: {field_formula(b) * TO_MV_CM:.3f} MV/cm")
print(f"outer field, line charges: {outer_2d * TO_MV_CM:.3f} MV/cm")
print(f"planar field, V/d: {planar * TO_MV_CM:.3f} MV/cm")
print(f"planar field, finite volume: {planar_numeric * TO_MV_CM:.3f} MV/cm")
print(f"mean cylindrical field: {mean_field * TO_MV_CM:.3f} MV/cm")
print(f"inner/planar ratio: {field_formula(a) / planar:.4f} (dimensionless)")
print(f"outer/planar ratio: {field_formula(b) / planar:.4f} (dimensionless)")
print(f"radius where fields agree: {crossing:.3f} nm")
print(f"half-voltage radius: {half_radius:.3f} nm")
print(f"half-voltage distance from inner side: {half_radius - a:.3f} nm")
print("fixed thickness and voltage, varied inner radius:")
for radius, field, ratio in table:
    print(f"  a = {radius:.0f} nm: inner field {field:.3f} MV/cm, "
          f"ratio to planar {ratio:.4f}")
print("layer boundaries:", ", ".join(f"{x:.0f}" for x in edges), "nm")
print("layer relative permittivities:",
      ", ".join(f"{x:.0f}" for x in layer_eps), "(dimensionless)")
print(f"sum of ln(ratio)/permittivity: {log_sum:.5f} (dimensionless)")
print(f"layered inner field, formula: {layered_formula * TO_MV_CM:.3f} MV/cm")
print(f"layered inner field, numeric: {layered_numeric * TO_MV_CM:.3f} MV/cm")
print("no test failed")
```

Output:

```
voltage across dielectric: 15.0 V
inner radius: 10.0 nm
outer radius: 25.0 nm
thickness: 15.0 nm
conversion: 1 V/nm = 10.0 MV/cm
ln(b/a): 0.91629 (dimensionless)
a ln(b/a): 9.1629 nm
inner field, formula: 16.370 MV/cm
inner field, line charges: 16.370 MV/cm
inner field, atomic units: 0.003184 E_h/(e a_0)
outer field, formula: 6.548 MV/cm
outer field, line charges: 6.548 MV/cm
planar field, V/d: 10.000 MV/cm
planar field, finite volume: 10.000 MV/cm
mean cylindrical field: 10.000 MV/cm
inner/planar ratio: 1.6370 (dimensionless)
outer/planar ratio: 0.6548 (dimensionless)
radius where fields agree: 16.370 nm
half-voltage radius: 15.811 nm
half-voltage distance from inner side: 5.811 nm
fixed thickness and voltage, varied inner radius:
  a = 5 nm: inner field 21.640 MV/cm, ratio to planar 2.1640
  a = 10 nm: inner field 16.370 MV/cm, ratio to planar 1.6370
  a = 20 nm: inner field 13.402 MV/cm, ratio to planar 1.3402
  a = 50 nm: inner field 11.434 MV/cm, ratio to planar 1.1434
  a = 200 nm: inner field 10.370 MV/cm, ratio to planar 1.0370
  a = 1000 nm: inner field 10.075 MV/cm, ratio to planar 1.0075
layer boundaries: 10, 15, 20, 25 nm
layer relative permittivities: 4, 7, 4 (dimensionless)
sum of ln(ratio)/permittivity: 0.19825 (dimensionless)
layered inner field, formula: 18.916 MV/cm
layered inner field, numeric: 18.916 MV/cm
no test failed
```
